# Potential drop in a fully depleted nanowire and a double-gate slab

## Problem

A long semiconductor cylinder of radius $R$ is surrounded by a gate. A wide slab of the same semiconductor occupies $-R<x<R$ and lies between two identical gates held at the same bias. Both bodies contain donors of uniform density $N$, and both have relative permittivity $\kappa$. The gate bias has removed the conduction electrons from the whole cross-section, and every donor is ionized. This is the meaning of full depletion here.

(a) Find the field inside each body.

(b) Show that the potential drop from centre to surface in the wire is half that in the slab.

(c) Evaluate both drops for $R=5$ nm, $N=10^{19}$ cm$^{-3}$ and $\kappa=11.7$, and find the voltage across a 1 nm oxide with $\kappa_{\rm ox}=3.9$ in each case.

The algebra uses atomic units, in which a donor has charge $+1$ and Poisson's equation reads

$$\nabla^2\phi=-\frac{4\pi N}{\kappa}.$$

The potential $\phi$ is that felt by a positive charge, so an electron has potential energy $-\phi$.

## Hints

1. Where must the field vanish by symmetry?
2. Apply Gauss's law to a closed surface that shares the symmetry of the body. Compare the charge inside it with the area through which the flux leaves.
3. The gates lie outside this surface. What can they change?
4. In the oxide there is no charge, so the flux of $\kappa E$ is conserved. In the wire it spreads over a growing circumference.

## Solution

**(a) The fields.** Neither body varies along its length, and the slab does not vary across its width. In the slab, reflection about $x=0$ reverses the field but leaves the charges and gates unchanged, so $E(0)=0$ and $E(-x)=-E(x)$. Take a box from $-x$ to $x$ with face area $A$. Flux leaves through two faces:

$$2AE(x)=\frac{4\pi}{\kappa}N(2xA)
\quad\Rightarrow\quad E_{\rm slab}(x)=\frac{4\pi N x}{\kappa}.$$

In the wire the field is radial. A coaxial cylinder of radius $r$ and length $\ell$ has side area $2\pi r\ell$ and encloses the volume $\pi r^2\ell$, so

$$2\pi r\ell\,E(r)=\frac{4\pi}{\kappa}N\pi r^2\ell
\quad\Rightarrow\quad E_{\rm wire}(r)=\frac{2\pi N r}{\kappa}.$$

At equal distance from the centre, the wire has half the field. Its donors send their flux out in two transverse directions, whereas those of the slab send it out in one. Per unit area of semiconductor surface, the donor charge is $N\pi R^2\ell/(2\pi R\ell)=NR/2$ in the wire and $NR$ at each face of the slab.

**(b) The drops.** Since $E=-d\phi/dr$, the drop is the integral of the field from centre to surface:

$$D_{\rm slab}=\int_0^R\frac{4\pi Nx}{\kappa}\,dx=\frac{2\pi NR^2}{\kappa},
\qquad
D_{\rm wire}=\int_0^R\frac{2\pi Nr}{\kappa}\,dr=\frac{\pi NR^2}{\kappa}.$$

Therefore

$$\boxed{\frac{D_{\rm wire}}{D_{\rm slab}}=\frac12.}$$

Both drops are positive. The centre has the highest potential and hence the lowest electron energy, so it is the last place to lose its electrons. For ionized acceptors both drops change sign and the ratio stays the same.

The gate bias and the oxide thickness do not appear. As long as depletion and symmetry hold, they shift the potential of the whole cross-section by a constant. Unequal gate biases on the slab would add a uniform field $E_0$. The drops to the two surfaces would then be $D_{\rm slab}\pm E_0R$, and the factor of two would hold for their mean.

**(c) Numbers.** In laboratory units the formulas gain the factor $e/(4\pi\epsilon_0)=1.44$ V nm. With $N=0.01$ nm$^{-3}$,

$$D_{\rm wire}=\frac{\pi(1.44)(0.01)(5)^2}{11.7}\ {\rm V}=0.0967\ {\rm V},
\qquad D_{\rm slab}=0.193\ {\rm V}.$$

As electron energies these are 0.00355 and 0.00710 hartree. Because the field grows linearly from zero, its surface value is $2D/R$, which is 0.387 MV/cm in the wire and 0.773 MV/cm in the slab.

At the wire's oxide, conservation of flux gives $\kappa_{\rm ox}E_{\rm ox}(r)\,r=\kappa E(R)R$. Integrating from $R$ to $R+t$, with $t$ the oxide thickness, gives

$$V_{\rm ox,wire}=\frac{\kappa}{\kappa_{\rm ox}}E(R)\,R\ln\!\left(1+\frac tR\right)
=3(0.0387)(5)\ln(1.2)\ {\rm V}=0.106\ {\rm V}.$$

In the slab the flux does not spread, and $V_{\rm ox,slab}=(\kappa/\kappa_{\rm ox})E(R)\,t=0.232$ V. The oxide voltages are not in the ratio one half: the surface field contributes that factor, and the spreading of flux in the curved oxide reduces the wire's share further.

**Finite gate length.** Let the gate have length $L_g=40$ nm, with neutral semiconductor at both ends and a drain bias $V_D=0.6$ V. Let $w$ be the change of potential caused by the ends. The donor charge is already included in the long-body solution, so $\nabla^2w=0$. The drain bias makes the two ends unequal, so $w$ has parts even and odd about mid-gate. The odd part vanishes at mid-gate, where we evaluate the drop, and the even part is set by the average of the two ends. Far from the ends the slowest transverse mode dominates the even part:

$$w_{\rm even}\simeq C f(qr)\frac{\cosh qz}{\cosh(qL_g/2)},\qquad
f=J_0\ \text{(wire)},\quad f=\cos\ \text{(slab, with } r\to x).$$

Here $z$ is measured from mid-gate. The gate potential is fixed, so flux continuity at the surface requires $\kappa w'=-\kappa_{\rm ox}w/\lambda$, with $\lambda=R\ln(1+t/R)$ for the wire and $\lambda=t$ for the slab. This condition fixes $q$, and its numerical solution gives decay lengths $1/q$ of 3.2 nm and 4.9 nm.

Let the long-body centre lie $\delta=0.179$ V below the neutral source; Variation 1 explains this choice. The potential mismatch, averaged over the two ends, is $\delta+D(r/R)^2+V_D/2$. Projecting it on $f$ gives $C$. At mid-gate the drop then increases by 1.4 mV in the wire and 10 mV in the slab, so the ratio falls from 0.50 to about 0.48. This estimate treats the ends as abruptly neutral and omits fringing fields along the oxide. It overstates the effect: the gate also depletes some semiconductor beyond its edges, which lengthens the barrier. For these parameters that roughly halves both increases and leaves the ratio near 0.49.

**Comparison with a real device.** The parameters are round values in the rough range of silicon junctionless transistors biased below threshold. In the long-body solution the largest oxide fields are 1.2 MV/cm in the wire and 2.3 MV/cm in the slab, well below a rough breakdown field of 10 MV/cm. The margin is smaller at the drain end of the gate, where the drain bias adds to the oxide voltage. With the abrupt neutral drain assumed above, the voltage across the oxide there would be $V_{\rm ox}+D+\delta+V_D$, or 0.98 V in the wire and 1.20 V in the slab. Across 1 nm these are mean fields of 9.8 and 12 MV/cm, close to or above breakdown. Depletion of the drain next to the gate lowers them. A numerical solution that includes this depletion, but no fringing field outside the oxide layer, gives roughly 0.4 V in the wire and 0.6 V in the slab, or mean fields of about 4 and 6 MV/cm. These lie below the rough breakdown field, but a sharp gate corner raises the field locally, so a real design needs a separate calculation at this edge. The band bending from channel surface to drain is 0.88 eV and 0.97 eV, below the rough gap of 1.12 eV, so in this estimate the bands do not overlap for tunnelling between them. If the potential inside the wire were flat, hard-wall confinement would raise an electron by 0.046 eV if its mass is 0.19 electron masses in both transverse directions. In a silicon wire along [100], four of the six conduction-band valleys instead have transverse masses of 0.19 and 0.92, and the shift is 0.027 eV. The depletion potential, which raises the electron energy towards the surface, adds about 0.02 eV to each. These shifts are comparable to or larger than $k_BT=0.026$ eV at 300 K and matter for the few remaining electrons, but they leave the donor charge unchanged. The assumption broken most strongly, among the effects estimated here, is the smooth donor density. The mean donor spacing $N^{-1/3}=4.6$ nm is close to $R$, and for a wire surface held at fixed potential the local drop has a standard deviation of about 63% of its mean, as Variation 2 shows.

## Variation 1: some electrons remain

*Let the electron density at the centre be $\eta N$, with $0<\eta<1$. How far can the drops change?*

Write $y(r)=\phi(0)-\phi(r)$ and let $T$ be the thermal energy. Boltzmann statistics give the electron density $\eta Ne^{-y/T}$. With $d=1$ for the slab and $d=2$ for the wire, Poisson's equation becomes

$$\frac1{r^{d-1}}\frac{d}{dr}\left(r^{d-1}y'\right)=\frac{4\pi N}{\kappa}\left(1-\eta e^{-y/T}\right).$$

At the centre $y=y'=0$ and the right side is positive, so $y$ starts to increase. While $y\ge0$ the right side stays positive, $r^{d-1}y'$ keeps growing, and $y$ cannot return to zero. The bracket therefore lies between $1-\eta$ and 1. Integrating twice, as in the solution, gives

$$(1-\eta)D\le y(R)\le D.$$

For equal $\eta$ in both bodies, the ratio lies between $(1-\eta)/2$ and $1/[2(1-\eta)]$.

Take $\eta=0.001$ at 300 K. Measured from the neutral body, where the electron density is $N$, the centre lies at a depth $\delta=T\ln(1/\eta)=0.179$ eV. Numerical integration outward from the centre gives drops of 0.0966 V and 0.1932 V, and the ratio remains 0.500 to three digits. At 400 K and the same depth, $\eta$ rises to 0.0056, which still limits the change of each drop to 0.6%.

Near neutrality the result fails. Set $\eta=1-\varepsilon$ with $\varepsilon\ll1$ and $y\ll T$. To first order,

$$1-(1-\varepsilon)(1-y/T)\simeq\varepsilon+\frac yT .$$

With $L^2=\kappa T/(4\pi N)$, the equation is $y''+(d-1)y'/r-y/L^2=\varepsilon T/L^2$. A particular solution is $-\varepsilon T$. Adding the regular homogeneous solution that makes $y(0)=0$ gives

$$y_{\rm slab}=\varepsilon T\left[\cosh(r/L)-1\right],\qquad
y_{\rm wire}=\varepsilon T\left[I_0(r/L)-1\right].$$

For $R\ll L$, the expansions $\cosh u-1\simeq u^2/2$ and $I_0(u)-1\simeq u^2/4$ restore the ratio one half. In the example $L=1.29$ nm, so $R$ is almost four screening lengths and the ratio is 0.40. Electrons now screen the donors, and the net charge is no longer uniform.

## Variation 2: donors at random positions

*Hold the wire surface at zero potential and place the donors independently at random, with mean density $N$. How much does the potential at a point on the axis vary?*

Let $G$ be the axis potential due to one donor at $(r,z)$, with $z$ measured from the observation point. A small volume $dV$ contains a Poisson-distributed number of donors whose mean and variance are both $N\,dV$. Independent contributions add, so

$$\langle\phi\rangle=N\int G\,dV,\qquad \sigma^2=N\int G^2\,dV.$$

By linearity the mean is the potential of uniform charge, $D_{\rm wire}$.

For the variance, reciprocity lets us exchange donor and observation point: $G$ is also the potential at $(r,z)$ of a unit charge on the axis. Let $x_n$ be the zeros of $J_0$ and $k_n=x_n/R$. Each term of

$$G=\sum_n a_nJ_0(k_nr)e^{-k_n|z|}$$

vanishes at the surface and satisfies Laplace's equation for $z\ne0$. The norm is $\int_0^RJ_0^2(k_nr)\,2\pi r\,dr=\pi R^2J_1^2(x_n)$. Projecting the point charge on mode $n$ fixes the jump in slope at $z=0$:

$$-2k_na_n\,\pi R^2J_1^2(x_n)=-\frac{4\pi}{\kappa}
\quad\Rightarrow\quad a_n=\frac{2}{\kappa Rx_nJ_1^2(x_n)}.$$

Orthogonality removes the cross terms in $G^2$, and $\int_{-\infty}^{\infty}e^{-2k_n|z|}dz=R/x_n$. Hence

$$\sigma^2=N\sum_na_n^2\,\pi R^2J_1^2(x_n)\frac R{x_n}
=\frac{4\pi NR}{\kappa^2}\sum_n\frac1{x_n^3J_1^2(x_n)}.$$

Numerical summation gives 0.39 for the series, and therefore $\sigma=0.061$ V, against a mean of 0.097 V. Since $\sigma\propto\sqrt{NR}$ and $D_{\rm wire}\propto NR^2$, the relative spread falls as $1/\sqrt{NR^3}$. The factor one half thus compares mean drops; it does not predict the local drop in one particular wire. A real oxide lets the surface potential vary too, which this calculation leaves out.
